# Wannier-Stark ladder and Bessel states of a tilted tight-binding chain: test program

```python
"""Wannier-Stark ladder of a tilted tight-binding chain.

Result under test: for
    H = sum_n (E0 + e F a n)|n><n| - t sum_n (|n><n+1| + h.c.)
the levels are E0 + m e F a (m integer) and the amplitudes on site n are
J_{n-m}(gamma), with gamma = 2 t/(e F a).
e: elementary charge, F: field, a: period, t: hopping, J: Bessel function.
The general tests use units with e F a = 1. The example is a rough
GaAs/AlGaAs superlattice, with energies in eV and lengths in nm.
"""
import numpy as np
from math import factorial
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import jv


def tilted_chain(sites, step, hoppings):
    """Matrix of the chain; hoppings[j-1] couples sites j apart with a minus sign."""
    matrix = np.diag(step * sites.astype(float))
    for distance, hop in enumerate(hoppings, start=1):
        matrix -= hop * (np.eye(len(sites), k=distance)
                         + np.eye(len(sites), k=-distance))
    return matrix


# ---------- general tests, energies in units of e F a ----------
sites = np.arange(-60, 61)
theta = 2 * np.pi * np.arange(512) / 512
worst_level = worst_state = 0.0
for gamma in (0.3, 2.0, 7.5):
    levels, vectors = np.linalg.eigh(tilted_chain(sites, 1.0, [gamma / 2]))
    for m in range(-20, 21):
        bessel = jv(sites - m, gamma)
        vector = vectors[:, 60 + m]
        vector = vector * np.sign(vector @ bessel)
        worst_level = max(worst_level, abs(levels[60 + m] - m))
        worst_state = max(worst_state, np.max(np.abs(vector - bessel)))
        mean = np.sum(sites * vector**2)
        variance = np.sum((sites - mean)**2 * vector**2)
        assert abs(mean - m) < 1e-9
        assert abs(variance - gamma**2 / 2) < 1e-8
        for n, amplitude in zip(sites, vector):
            d = abs(int(n) - m)
            assert abs(amplitude) <= (gamma / 2)**d / factorial(d) + 1e-11
    # Inverse Fourier integral of the k-space solution against the eigenvector m = 0
    central = vectors[:, 60] * np.sign(vectors[:, 60] @ jv(sites, gamma))
    integral = np.array([np.mean(np.exp(1j * (n * theta - gamma * np.sin(theta))))
                         for n in sites])
    assert np.max(np.abs(integral - central)) < 1e-10
    # Completeness: sum over all ladder states at pairs of central sites
    centres = np.arange(-100, 101)
    inner = np.arange(-20, 21)
    table = jv(inner[:, None] - centres[None, :], gamma)
    assert np.max(np.abs(table @ table.T - np.eye(len(inner)))) < 1e-11
assert worst_level < 1e-10 and worst_state < 1e-10

# A non-integer ladder index solves the recurrence but cannot be normalized
orders = np.arange(-12, 13) - 0.3
trial = jv(orders, 2.0)
residual = orders[1:-1] * trial[1:-1] - (trial[2:] + trial[:-2])
assert np.max(np.abs(residual)) < 1e-9 * np.max(np.abs(trial))
assert abs(trial[0]) > 1e3 and abs(trial[-1]) < 1e-6

# Packet motion: return after one period, displacement after half a period
packet_gamma = 3.0
packet = np.exp(-sites**2 / (4 * 2.5**2))
packet = packet / np.linalg.norm(packet)
half_period = expm(-1j * np.pi * tilted_chain(sites, 1.0, [packet_gamma / 2]))
halfway = half_period @ packet
returned = half_period @ halfway
mean_cosine = np.sum(packet[1:] * packet[:-1])
displacement = np.sum(sites * np.abs(halfway)**2)
assert abs(abs(np.vdot(packet, returned)) - 1) < 1e-9
assert abs(np.vdot(packet, halfway)) < 0.9
assert abs(displacement + 2 * packet_gamma * mean_cosine) < 1e-8

# ---------- superlattice: rough typical inputs ----------
well, barrier, height = 6.5, 3.5, 0.23          # nm, nm, eV
mass, barrier_mass = 0.067, 0.09                # electron masses
period = well + barrier
field_kv_cm = 5.0
volts_per_nm = 1e-4                             # one kV/cm in V/nm
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2

# Plane-wave miniband structure with the well centred at x = 0
index = np.arange(-8, 9)
difference = index[:, None] - index[None, :]
potential = height * ((difference == 0)
                      - well / period * np.sinc(difference * well / period))


def bloch_matrix(k):
    wave = k + 2 * np.pi * index / period
    return np.diag(kinetic / mass * wave**2) + potential


steps = 4000
k_path = -(np.arange(steps) + 0.5) / steps * 2 * np.pi / period
k_path[steps // 2:] += 2 * np.pi / period
bands, bloch = np.linalg.eigh(np.array([bloch_matrix(k) for k in k_path]))
lowest = bands[:, 0]
band_mean = np.mean(lowest)
hops = [-np.mean(lowest * np.cos(j * k_path * period)) for j in (1, 2, 3)]
t = hops[0]
bottom = np.linalg.eigvalsh(bloch_matrix(0.0))[0]
edge = np.linalg.eigvalsh(bloch_matrix(np.pi / period))
width, gap = edge[0] - bottom, edge[1] - edge[0]


def matching(energy, m_barrier):
    """Cosine of k times period from matching waves at the layer boundaries."""
    q = np.sqrt(energy * mass / kinetic)
    kappa = np.sqrt((height - energy) * m_barrier / kinetic)
    ratio = kappa * mass / (q * m_barrier)
    return (np.cos(q * well) * np.cosh(kappa * barrier)
            + 0.5 * (ratio - 1 / ratio) * np.sin(q * well) * np.sinh(kappa * barrier))


def miniband_edges(m_barrier):
    return [brentq(lambda e: matching(e, m_barrier) - c, 0.001, 0.1)
            for c in (1.0, -1.0)]


matched = miniband_edges(mass)
# Finite plane-wave basis: edges should agree to a few hundredths of a meV
assert abs(matched[0] - bottom) < 5e-5 and abs(matched[1] - edge[0]) < 5e-5
heavy_edges = miniband_edges(barrier_mass)
heavy_width = heavy_edges[1] - heavy_edges[0]


def drive(step_energy, periods=5):
    """Full plane-wave evolution from the miniband bottom after sudden switch-on.

    Returns the largest population outside the lowest miniband and the shift
    of the ladder from the band average, found from the phase after one period.
    """
    duration = 2 * np.pi / step_energy / steps   # time step in hbar/eV
    phases = np.exp(-1j * bands * duration)
    start = np.linalg.eigh(bloch_matrix(0.0))[1][:, 0]
    state = start.astype(complex)
    outside = 0.0
    for cycle in range(periods):
        for s in range(steps):
            if s == steps // 2:                  # k jumps by one reciprocal vector
                state = np.roll(state, -1)
            parts = bloch[s].T @ state
            outside = max(outside, 1 - abs(parts[0])**2)
            state = bloch[s] @ (phases[s] * parts)
        if cycle == 0:
            overlap = np.vdot(start, state)
            turn = overlap * np.exp(2j * np.pi * band_mean / step_energy)
            shift = -np.angle(turn) * step_energy / (2 * np.pi)
    return outside, shift


spacing = field_kv_cm * volts_per_nm * period   # eV
gamma = 2 * t / spacing
levels, vectors = np.linalg.eigh(tilted_chain(sites, spacing, [t]))
state = vectors[:, 60]
rms_sites = np.sqrt(np.sum(sites**2 * state**2))
inside = np.sum(state[np.abs(sites) <= gamma]**2)
assert abs(levels[61] - levels[60] - spacing) < 1e-12
assert abs(rms_sites * period - np.sqrt(2) * t / (field_kv_cm * volts_per_nm)) < 1e-7

full_levels, full_vectors = np.linalg.eigh(tilted_chain(sites, spacing, hops))
assert abs(full_levels[61] - full_levels[60] - spacing) < 1e-10
assert abs(full_levels[60]) < 1e-10             # ladder stays at the band average
shape_overlap = (full_vectors[:, 60] @ jv(sites, gamma))**2
short_levels = np.linalg.eigvalsh(tilted_chain(np.arange(40), spacing, [t]))
bloch_time = const.h / const.e / spacing * 1e12  # ps

print("INPUTS (rough typical GaAs/AlGaAs superlattice)")
print(f"well, barrier, period: {well:.1f}, {barrier:.1f}, {period:.1f} nm")
print(f"barrier height: {height:.2f} eV; mass: {mass:.3f} m_e")
print(f"field: {field_kv_cm:.1f} kV/cm = {field_kv_cm/1000:.3f} MV/cm")
print("GENERAL TESTS (units of eFa, three values of gamma)")
print(f"largest level error: {worst_level:.1e}; amplitude error: {worst_state:.1e}")
print(f"packet test, gamma = {packet_gamma:.1f}: initial <cos> = {mean_cosine:.4f}")
print(f"packet half-period displacement: {displacement:.4f} sites")
print("MINIBAND")
print(f"bottom, top, average: {bottom*1e3:.2f}, {edge[0]*1e3:.2f}, {band_mean*1e3:.2f} meV")
print(f"edges from layer matching: {matched[0]*1e3:.2f}, {matched[1]*1e3:.2f} meV")
print(f"width: {width*1e3:.2f} meV; gap to second miniband: {gap*1e3:.1f} meV")
print(f"hopping t: {t*1e3:.3f} meV; 4t: {4*t*1e3:.2f} meV")
print(f"second, third hopping: {hops[1]*1e3:.3f}, {hops[2]*1e3:.3f} meV")
print("LADDER AT THE MAIN FIELD (nearest-neighbour hopping only)")
print(f"spacing eFa: {spacing*1e3:.3f} meV; gamma: {gamma:.4f}")
for d in range(6):
    amplitude = jv(d, gamma)
    print(f"distance {d} sites: amplitude {amplitude:.4f}, probability {amplitude**2:.5f}")
print(f"rms spread: {rms_sites:.3f} sites = {rms_sites*period:.2f} nm")
print(f"full classical width 4t/(eF): {2*gamma*period:.1f} nm")
print(f"probability within gamma sites of centre: {inside:.4f}")
print(f"Bloch period: {bloch_time:.3f} ps")
print(f"field at which gamma = 1: {2*t/period/volts_per_nm:.2f} kV/cm")

print("FIELD DEPENDENCE (outside = peak population of higher minibands)")
leaks = []
for field in (5.0, 20.0, 50.0):
    energy = field * volts_per_nm * period
    leak, ladder_shift = drive(energy)
    leaks.append(leak)
    if field == field_kv_cm:
        main_shift = ladder_shift
    vector = np.linalg.eigh(tilted_chain(sites, energy, [t]))[1][:, 60]
    spread = np.sqrt(np.sum(sites**2 * vector**2)) * period
    print(f"{field:.0f} kV/cm: eFa {energy*1e3:.1f} meV, gamma {2*t/energy:.3f}, "
          f"rms {spread:.2f} nm, centre {vector[60]**2:.4f}, outside {leak:.1e}")
# The continuum ladder must lie at the miniband average, apart from a small
# field-induced polarization shift. The peak populations rise over these three
# fields, but not smoothly in between: resonances between the two lowest
# minibands lie near 40 and 53 kV/cm
assert abs(main_shift) < 0.02 * spacing
assert leaks[0] < 0.01 and leaks[0] < leaks[1] < leaks[2]

print("NEGLECTED EFFECTS AT THE MAIN FIELD")
print(f"squared overlap with state including farther hoppings: {shape_overlap:.5f}")
print(f"ladder shift by higher minibands: {main_shift*1e6:.1f} micro-eV")
print(f"miniband width with barrier mass {barrier_mass:.2f} m_e: {heavy_width*1e3:.2f} meV")
for temperature, lifetime in ((10, 1.0), (300, 0.2)):
    broadening = const.hbar / const.e / (lifetime * 1e-12)
    thermal = const.k * temperature / const.e
    print(f"{temperature} K: kT {thermal*1e3:.2f} meV; rough tau {lifetime:.1f} ps, "
          f"hbar/tau {broadening*1e3:.2f} meV, eFa tau/hbar {spacing/broadening:.2f}")
print(f"40-period chain, end spacing/eFa: {(short_levels[1]-short_levels[0])/spacing:.3f}")
print(f"40-period chain, middle spacing/eFa: {(short_levels[20]-short_levels[19])/spacing:.6f}")
permittivity, residual_density, breakdown = 12.9, 1e15, 400.0
field_change = (const.e * residual_density * 1e6 * period * 1e-9
                / (const.epsilon_0 * permittivity)) / 1e5
coulomb = const.e / (4 * np.pi * const.epsilon_0 * permittivity * period * 1e-9)
print(f"rough relative permittivity: {permittivity:.1f}")
print(f"rough residual charge {residual_density:.0e} cm^-3: "
      f"field change {field_change:.3f} kV/cm per period")
print(f"Coulomb energy of a point electron and point hole one period apart: {coulomb*1e3:.1f} meV")
print(f"field / rough breakdown field ({breakdown:.0f} kV/cm): {field_kv_cm/breakdown:.4f}")
print("all assertions hold")
```

Printed output:

```
INPUTS (rough typical GaAs/AlGaAs superlattice)
well, barrier, period: 6.5, 3.5, 10.0 nm
barrier height: 0.23 eV; mass: 0.067 m_e
field: 5.0 kV/cm = 0.005 MV/cm
GENERAL TESTS (units of eFa, three values of gamma)
largest level error: 7.1e-15; amplitude error: 3.1e-15
packet test, gamma = 3.0: initial <cos> = 0.9802
packet half-period displacement: -5.8812 sites
MINIBAND
bottom, top, average: 49.87, 68.34, 58.46 meV
edges from layer matching: 49.86, 68.33 meV
width: 18.47 meV; gap to second miniband: 110.5 meV
hopping t: 4.582 meV; 4t: 18.33 meV
second, third hopping: -0.315, 0.035 meV
LADDER AT THE MAIN FIELD (nearest-neighbour hopping only)
spacing eFa: 5.000 meV; gamma: 1.8328
distance 0 sites: amplitude 0.3209, probability 0.10300
distance 1 sites: amplitude 0.5819, probability 0.33855
distance 2 sites: amplitude 0.3140, probability 0.09861
distance 3 sites: amplitude 0.1035, probability 0.01071
distance 4 sites: amplitude 0.0248, probability 0.00061
distance 5 sites: amplitude 0.0047, probability 0.00002
rms spread: 1.296 sites = 12.96 nm
full classical width 4t/(eF): 36.7 nm
probability within gamma sites of centre: 0.7801
Bloch period: 0.827 ps
field at which gamma = 1: 9.16 kV/cm
FIELD DEPENDENCE (outside = peak population of higher minibands)
5 kV/cm: eFa 5.0 meV, gamma 1.833, rms 12.96 nm, centre 0.1030, outside 2.9e-04
20 kV/cm: eFa 20.0 meV, gamma 0.458, rms 3.24 nm, centre 0.8991, outside 3.8e-03
50 kV/cm: eFa 50.0 meV, gamma 0.183, rms 1.30 nm, centre 0.9833, outside 6.1e-02
NEGLECTED EFFECTS AT THE MAIN FIELD
squared overlap with state including farther hoppings: 0.99801
ladder shift by higher minibands: -8.3 micro-eV
miniband width with barrier mass 0.09 m_e: 12.93 meV
10 K: kT 0.86 meV; rough tau 1.0 ps, hbar/tau 0.66 meV, eFa tau/hbar 7.60
300 K: kT 25.85 meV; rough tau 0.2 ps, hbar/tau 3.29 meV, eFa tau/hbar 1.52
40-period chain, end spacing/eFa: 1.483
40-period chain, middle spacing/eFa: 1.000000
rough relative permittivity: 12.9
rough residual charge 1e+15 cm^-3: field change 0.140 kV/cm per period
Coulomb energy of a point electron and point hole one period apart: 11.2 meV
field / rough breakdown field (400 kV/cm): 0.0125
all assertions hold
```
